# Why average-density Clausius–Mossotti underestimates k for compact pores

**Question.** A dielectric film is made porous to lower its relative permittivity $k$. Its density is measured, and $k$ is predicted from the Clausius–Mossotti relation with that average density. If the pores are isolated holes in a continuous solid, why is the prediction too low, and by how much?

**Answer.** The average-density rule gives the permittivity that Maxwell Garnett theory finds for a different geometry: solid spheres surrounded by air. Surface charges on such spheres weaken the field in the solid more than surface charges on compact pores do. The solid is therefore assigned too little polarization.

The film has a volume fraction $p$ of empty pores and walls of permittivity $k_s>1$. It is isotropic, the pores are much smaller than the film thickness and the wavelength, and the walls keep the density and polarizability of the dense material. The film density is then $1-p$ times the wall density. SI units are used.

## What the average-density rule assumes

Let $a$ be the polarizability volume of a structural unit, so that its dipole is $4\pi\varepsilon_0 a E_{\rm loc}$, and let $N$ be the number of units per volume. In uniform or cubic surroundings, and as an approximation in a glass, the local field is the Lorentz field $E_{\rm loc}=E+P/(3\varepsilon_0)$. With $P=\varepsilon_0(k-1)E$,

$$
E_{\rm loc}=\frac{k+2}{3}E,\qquad (k-1)E=4\pi Na\,\frac{k+2}{3}E ,
$$

and hence

$$
\frac{k-1}{k+2}=\frac{4\pi Na}{3}.
$$

Applied to the dense wall, with number density $N_s$, this gives $4\pi N_sa/3=(k_s-1)/(k_s+2)$. Replacing $N_s$ by the film average $(1-p)N_s$ gives

$$
\frac{k_{\rm CM}-1}{k_{\rm CM}+2}=(1-p)\frac{k_s-1}{k_s+2}. \tag{1}
$$

The replacement treats the units as if they had been spread evenly through the film.

## Why this is also a theory of solid spheres in air

Consider a sphere of radius $R$ and permittivity $e_i$ in a host $e_h$, where the distant field is $E_h$. The potential is $-E_i r\cos\theta$ inside and $(-E_hr+D/r^2)\cos\theta$ outside. Continuity of the potential and of the normal displacement at $r=R$ requires

$$
E_i=E_h-\frac{D}{R^3},\qquad e_iE_i=e_h\left(E_h+\frac{2D}{R^3}\right).
$$

Inserting $D/R^3=E_h-E_i$ in the second condition gives $e_iE_i=e_h(3E_h-2E_i)$, so

$$
E_i=\frac{3e_h}{e_i+2e_h}E_h,\qquad D=R^3\,\frac{e_i-e_h}{e_i+2e_h}E_h. \tag{2}
$$

For a solid sphere in air, $e_i=k_s$ and $e_h=1$. The sphere has the polarizability volume $R^3(k_s-1)/(k_s+2)$. Maxwell Garnett theory treats such spheres as the "molecules" of a Clausius–Mossotti medium. With $n$ spheres per volume and $4\pi nR^3/3=1-p$, it gives

$$
\frac{k-1}{k+2}=\frac{4\pi n}{3}R^3\frac{k_s-1}{k_s+2}=(1-p)\frac{k_s-1}{k_s+2},
$$

which is equation (1).

There is a physical reason for the coincidence. Inside the solid sphere the macroscopic field is $3/(k_s+2)$ times the field in the surrounding air. The Lorentz factor in the solid is $(k_s+2)/3$. Their product is one: the depolarizing field of the sphere cancels the Lorentz enhancement, and in this continuum description the units respond as if each stood alone in the air field. Gathering units into well-separated spheres therefore leaves the average-density result unchanged in this theory.

The identity shows one geometry that the rule describes, though not the only one. The sign of its error for another geometry has to come from the field in the walls.

## The wall field decides the sign

Let $E_s$ and $E_p$ be the mean macroscopic fields in walls and pores, and define $A=E_p/E_s$. The volume average must equal the applied macroscopic field $E$:

$$
(1-p)E_s+pE_p=E\quad\Rightarrow\quad \frac{E_s}{E}=\frac{1}{1-p+pA}.
$$

Only the walls are polarized, so $P=\varepsilon_0(1-p)(k_s-1)E_s$ and

$$
k=1+\frac{(1-p)(k_s-1)}{1-p+pA}. \tag{3}
$$

For an isotropic two-phase film this follows from averaging alone. A larger pore-to-wall field ratio $A$ means a smaller $k$.

To find the $A$ implied by equation (1), write its right side as $x$. Then $k_{\rm CM}=(1+2x)/(1-x)$ and $k_{\rm CM}-1=3x/(1-x)$. With $d=k_s-1$ and $k_s+2-d=3$,

$$
k_{\rm CM}-1=\frac{3(1-p)d}{k_s+2-(1-p)d}=\frac{(1-p)d}{1+pd/3}.
$$

The denominator of (3) is $1+p(A-1)$, so $A_{\rm CM}=1+d/3=(k_s+2)/3$. This is the air-to-solid field ratio of a solid sphere in air.

For a spherical pore in solid, the roles in (2) are exchanged: $e_i=1$, $e_h=k_s$. If the field around each pore is represented by the mean wall field, which is the Maxwell Garnett approximation,

$$
A_{\rm pore}=\frac{3k_s}{2k_s+1}=1+\frac{d}{2k_s+1},\qquad
k_{\rm pore}-1=\frac{(1-p)d}{1+pd/(2k_s+1)}. \tag{4}
$$

This ratio never exceeds $3/2$, whereas $A_{\rm CM}$ grows without limit as $k_s$ increases. Subtracting the two permittivities,

$$
\Delta=k_{\rm pore}-k_{\rm CM}
=(1-p)d\,\frac{pd\left(\frac13-\frac1{2k_s+1}\right)}{\left(1+\frac{pd}{2k_s+1}\right)\left(1+\frac{pd}{3}\right)} .
$$

The bracket in the numerator equals $2d/[3(2k_s+1)]$. Multiplying numerator and denominator by $3(2k_s+1)$ gives

$$
\Delta=\frac{2p(1-p)(k_s-1)^3}{[2k_s+1+p(k_s-1)]\,[3+p(k_s-1)]}>0. \tag{5}
$$

For weak contrast, $\Delta\approx 2p(1-p)(k_s-1)^3/9$: the geometries differ first at third order in $k_s-1$. For $k_s\to\infty$ at fixed $p$, $k_{\rm CM}$ saturates at $1+3(1-p)/p$, because air separates the spheres. In contrast, $k_{\rm pore}$ grows in proportion to $k_s$, because the solid is continuous and the field ratio $A_{\rm pore}$ stays bounded.

## A silica-like film

Take the rough values $k_s=4.0$ and wall density 2.2 g/cm³, with $p=0.30$. The film density is $0.70\times2.2=1.54$ g/cm³. Equation (1) has the right side $0.70\times3/6=0.35$, so

$$
k_{\rm CM}=\frac{1+0.70}{1-0.35}=2.615 .
$$

For spherical pores $A=12/9=1.333$, and

$$
k_{\rm pore}=1+\frac{0.70\times3}{0.70+0.30\times1.333}=1+\frac{2.10}{1.10}=2.909 .
$$

The difference is 0.294, so the average-density value is 10.1 % below the pore value. For a parallel-plate spacing of 50 nm, $\varepsilon_0k/t$ gives 0.463 and 0.515 fF/µm² respectively.

The fields show where the difference arises. The mean wall field is $1/1.10=0.909$ of the applied field with pores, but 0.769 in the Maxwell Garnett model of solid spheres in air. That model is only approximate here: equal spheres can fill 70 % of the volume only near close packing (limit 74 %), where they almost touch, and a face-centred cubic array at this filling has $k=2.67$ and a mean solid field of 0.796. Multiplication by the wall's Lorentz factor, $(4+2)/3=2$, gives mean local fields of 1.818 and 1.538. The polarizable units are the same in both cases; they are driven less strongly in the second.

A microscopic calculation supports this reading. Point dipoles on a cubic lattice, with polarizability chosen to give $k_s=4$, were solved self-consistently in a periodic cell of $24^3$ sites:

- Uniform dilution to 70 % of the wall density gave 2.615, the value of (1).
- Removing a spherical cavity, with $p=0.306$, gave 2.871. The pore formula gives 2.891 and the average-density formula 2.596.
- Keeping a solid ball and removing the rest, with $p=0.694$, gave 1.550. The average-density formula gives 1.541 and the pore formula 1.744.

The cavity and ball values depend on the cell size in the second decimal. For cell edges of 12, 24 and 40 sites the cavity result lies 0.031, 0.020 and 0.014 below the pore formula, and the ball result lies 0.014, 0.009 and 0.007 above the average-density formula. A simple cubic array of smooth continuum spheres at the filling of the $24^3$ cell has $k=2.887$ for pores and 1.546 for balls. The periodic images thus account for about 0.004 of the cavity difference and about half of the ball difference; the rest comes from the discrete lattice and shrinks as the sphere spans more sites.

The error also matters when a target is set. To find the porosity that gives a chosen $k$, clear the denominators in (4):

$$
(k-1)(2k_s+1)+(k-1)pd=(1-p)d(2k_s+1).
$$

Collecting the terms in $p$ gives $pd(k+2k_s)=(2k_s+1)(k_s-k)$, hence

$$
p=\frac{(2k_s+1)(k_s-k)}{(k_s-1)(2k_s+k)} .
$$

For $k=2.615$ this spherical-pore approximation gives $p=0.391$, or a density of 1.34 g/cm³. Spherical pores at the originally predicted 30 % would miss the target.

## When isolation is not enough

Pore shape matters as well as isolation. Let an ellipsoidal pore have its principal axis with depolarization factor $L$ along the field. Continuity of normal displacement makes the outside normal field $1/k_s$ times the inside one. The surface charge is therefore that of a uniform polarization $\varepsilon_0(1/k_s-1)E_p$, whose field inside is $-L(1/k_s-1)E_p$. Thus

$$
E_p=E_s+L\frac{k_s-1}{k_s}E_p
\quad\Rightarrow\quad
\frac{E_p}{E_s}=\frac{k_s}{k_s-L(k_s-1)} .
$$

For random orientations, $A$ is the mean of this ratio over the three axes, with $L_1+L_2+L_3=1$. The ratio is a convex function of $L$, so its mean is smallest when all $L_i=1/3$, the sphere. It is largest for $(1,0,0)$, the infinitely thin disc, where

$$
A=\frac{k_s+1+1}{3}=\frac{k_s+2}{3}=A_{\rm CM}.
$$

Randomly oriented thin discs thus reproduce the average-density rule, although they are isolated pores in solid. This holds to first order in $p$, and as a mean-field estimate at larger $p$. At $p=0.30$, the mean-field estimate for randomly oriented oblate pores with aspect ratios 3, 10 and 100 gives $k=2.87$, 2.76 and 2.64. The values for aspect ratios 10 and 100 mainly show the trend: pores so flat are hard to place at random at this porosity without cutting into one another. The underestimate is substantial for compact pores and fades as they flatten.

If flat pores all lie parallel to the film and the field crosses it, isotropy is lost. In the limit of very thin, wide pores, walls and pores act in series: $1/k=0.70/4+0.30$, so $k=2.105$. In this limit the average-density rule overestimates $k$.

## Beside a real interlayer film

The inputs are of the size expected for porous silica, but a real film need not have unchanged walls or spherical, isolated, dry pores. With $p$ held at 0.30, changing $k_s$ to 3.8 or 4.2 moves the pore result to 2.79 or 3.03. Bruggeman's theory, which treats both phases on an equal footing instead of surrounding every pore with solid, gives 2.85. In that theory the pores form a connected path only above $p=1/3$, so at $p=0.30$ it does not model a connected pore network. Filling 5 % of the pores with water of rough permittivity 80 raises $k$ to 3.09, a shift of 0.18; confined water may respond less, and the same amount of water spread over the pore walls would give a different shift, possibly a much larger one. Dense 1 nm skins on both faces of the 50 nm film, with the porosity between them kept at 0.30, give 2.94, and a 100 K rise with an assumed relative drift of $k_s$ of $10^{-4}$ per K gives 2.93. Among the cases given a value here, very thin parallel pores cause the largest shift, and water filling whole pores the largest increase.

At an applied 1 MV/cm, the model field in a spherical pore is 1.21 MV/cm, or 0.24 V across a 2 nm pore. Because the tangential field is continuous, the wall at the pore's equator carries the same field, which is about 15 % of a rough dense-wall breakdown field of 8 MV/cm. This comparison does not establish reliability. At $p=0.30$ neighbouring pores are close: in a simple cubic array the equatorial field facing a neighbour is 1.35 MV/cm. With 2 nm pores the thinnest walls are only 0.4 nm (simple cubic) to 0.7 nm (face-centred cubic), one or two SiO$_2$ units, so neither the bulk wall permittivity nor the bulk breakdown field can be taken for granted there. Defects, leakage paths and ageing are also outside the model. A $k$ inferred from density alone therefore needs independent knowledge of pore shape, orientation and moisture, and of whether the solid is continuous. The numerical output lists the inputs and the main values used here.

## Table of computed values

```
Wall permittivity ks (rough input): 4.00
Porosity p (input): 0.30
Wall density (rough input): 2.20 g/cm3
Film density: 1.540 g/cm3
SiO2 formula mass (input): 60.08 g/mol
SiO2 units in wall: 22.05 per nm3
Effective polarizability volume: 0.00541 nm3
Wall factor (ks-1)/(ks+2): 0.5000
Film factor in CM: 0.3500
k, CM with average density: 2.6154
k, spherical pores in solid: 2.9091
Gap from closed formula: 0.2937
CM error relative to pore k: -10.10 %
Pore/wall field ratio A, spherical pore: 1.3333
Pore/wall field ratio A implied by CM: 2.0000
Mean wall field / applied, pores: 0.9091
Mean wall field / applied, CM: 0.7692
Mean local field / applied, pores: 1.8182
Mean local field / applied, CM: 1.5385
Dipole lattice: sites per cell edge: 24
Lattice Lorentz sum / (4 pi/3): 1.00000000
Lattice k, molecules spread uniformly: 2.6154
Lattice cavity: actual porosity: 0.3056
Lattice cavity: k computed: 2.8710
Lattice cavity: pore formula: 2.8908
Lattice cavity: CM formula: 2.5957
Lattice cavity: mean local field / applied: 1.7961
Lattice solid ball: porosity: 0.6944
Lattice solid ball: k computed: 1.5501
Lattice solid ball: CM formula: 1.5410
Lattice solid ball: pore formula: 1.7444
Porosity needed to reach CM's k: 0.3913
Film density then: 1.339 g/cm3
Spacing (input): 50 nm
Capacitance per area, CM: 0.4631 fF/um2
Capacitance per area, pores: 0.5152 fF/um2
k, random oblate pores, aspect 3: 2.8705
k, random oblate pores, aspect 10: 2.7600
k, random oblate pores, aspect 100: 2.6363
k, flat pores parallel to film: 2.1053
k, Bruggeman (connected phases): 2.8514
Water permittivity (rough input): 80
k with 5 % of pores water-filled: 3.0901
k, pores, if ks = 3.8: 2.7856
k, pores, if ks = 4.2: 3.0324
k with dense skins of 1 nm on both faces: 2.9412
Relative ks drift (rough input): 1.0e-04 per K
k after 100 K rise: 2.9338
Applied field (input): 1.00 MV/cm
Field in pore: 1.2121 MV/cm
Pore diameter (rough input): 2.0 nm
Voltage across one pore: 0.2424 V
Dense-wall breakdown field (rough input): 8.0 MV/cm
Pore-edge field / breakdown field: 0.152
```
